**Peak criterion for double wells with infinite-range springs**

The program tests the statement that sites in an even double well V(u), joined by springs of total stiffness J per site, have a two-peaked displacement density at their classical transition if and only if A > J, where A = −V''(0) and V'(u)/u increases for u > 0. It asserts that a direct N-site convolution agrees with the Gaussian-mixture formula, and that quadrature roots for the transition temperature agree with the parabolic-cylinder solution for the quartic well. It also asserts the moment bound, the absence of a lower free-energy minimum on a scanned range of fields, and the square-root onset of order. A sextic well with J > A that violates the shape condition gives three peaks. On a tree with 12 neighbours the threshold moves to J/A = 1.10, and with 48 neighbours to 1.022. For rough zirconia-like parameters the output gives one peak at about 2640 K; the same well with weaker springs gives two peaks at 566 K. For the same parameters the transition temperature is also computed with quantum motion, on a 12-neighbour tree and in an isotropic three-axis limit; of these three changes, the three-axis limit shifts it most. For strain relaxation the program gives only an energy per site, not a shift of the transition temperature.

## Numerical verification

```python
"""Result under test: sites with an even double well V(u), V''(0) = -A, joined by
infinite-range springs (J/4N) sum_ij (u_i-u_j)^2, order continuously at Tc, where the
one-site density exp(-(V + J u^2/2)/kTc) is bimodal if and only if A > J, provided
V'(u)/u increases with u > 0.
Symbols: A softness at the well top, J total spring stiffness per site, b quartic
coefficient, T thermal energy, h mean field variable, E0 well depth, u0 well position.
Reduced units for the oxide example: energy E0, length u0, so V = x^4 - 2 x^2, A = b = 4.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gamma, logsumexp

U = np.linspace(-9, 9, 3601)


def quartic(A, b):
    return lambda u: -A * u**2 / 2 + b * u**4 / 4


def density(V, J, T, field=0.0, components=1):
    """Normalized weights on U; for several components U is a radial line."""
    energy = V(U) + J * U**2 / 2 - J * field * U
    w = np.exp(-(energy - energy.min()) / T) * np.abs(U)**(components - 1)
    return w / w.sum()


def critical_T(V, J, components=1):
    def excess(T):
        p = density(V, J, T, 0.0, components)
        return J * (p @ U**2) / (components * T) - 1
    return brentq(excess, 0.02, 50, xtol=1e-13, rtol=1e-13)


def peaks(p):
    inner = p[1:-1]
    return int(np.sum((inner > p[:-2]) & (inner > p[2:]) & (inner > 1e-5 * p.max())))


def free_energy_rise(V, J, T, h):
    logp = np.log(density(V, J, T) + 1e-320)
    lnz = logsumexp(logp[None, :] + J * h[:, None] * U[None, :] / T, axis=1)
    return J * h**2 / 2 - T * lnz


def ordered_mean(V, J, T):
    return brentq(lambda m: density(V, J, T, m) @ U - m, 0.01, 3)


# ---- finite N from the definition, and from the Gaussian mixture (J = b = 1)
X = np.linspace(-3, 3, 61)
DX = X[1] - X[0]


def site_weight(A, T):
    e = quartic(A, 1.0)(X) + X**2 / 2
    w = np.exp(-(e - e.min()) / T)
    return w / w.sum()


def direct_density(A, T, N):
    w = site_weight(A, T)
    rest = np.array([1.0])
    for _ in range(N - 1):
        rest = np.convolve(rest, w)
    S = DX * (np.arange(len(rest)) - (len(rest) - 1) / 2)
    with np.errstate(divide="ignore"):
        log_rest = np.log(rest)
    expo = log_rest[None, :] + (X[:, None] + S[None, :])**2 / (2 * N * T)
    p = w * np.exp(expo - expo.max()).sum(axis=1)
    return p / p.sum()


def mixture_density(A, T, N):
    w = site_weight(A, T)
    h = np.linspace(-4, 4, 4001)
    tilt = h[:, None] * X[None, :] / T
    lnz = np.log(np.exp(tilt) @ w)
    expo = (-N * h**2 / (2 * T) + (N - 1) * lnz)[:, None] + tilt
    p = w * np.exp(expo - expo.max()).sum(axis=0)
    return p / p.sum()


T_flat = critical_T(quartic(1, 1), 1)
mix_error = np.max(np.abs(direct_density(1, T_flat, 32) / mixture_density(1, T_flat, 32) - 1))
assert mix_error < 1e-8
p_limit = site_weight(1, T_flat)
gap = [np.max(np.abs(mixture_density(1, T_flat, N) - p_limit)) for N in (10000, 40000)]
assert abs(gap[0] / gap[1] - 2) < 0.1          # error falls as N^(-1/2)
finite_peaks = []
for A in (0.6, 1.2):
    finite_peaks.append(peaks(direct_density(A, critical_T(quartic(A, 1), 1), 128)))
assert finite_peaks == [1, 2]


# ---- closed solution for the quartic well against quadrature
def R(z):
    return float(mp.pcfd(-1.5, z) / mp.pcfd(-0.5, z))


table = []
for z in (2.0, 1.0, 0.0, -1.0, -2.0):
    ratio, Tz = 1 - z * R(z), R(z)**2 / 2
    Tq = critical_T(quartic(ratio, 1), 1)
    assert abs(Tq / Tz - 1) < 1e-7
    if z != 0:
        assert peaks(density(quartic(ratio, 1), 1, Tq)) == (2 if z < 0 else 1)
    table.append((z, ratio, Tz))
flat_coefficient = 4 * (gamma(0.75) / gamma(0.25))**2
assert abs(T_flat / flat_coefficient - 1) < 1e-8


# ---- continuity, moment bound, a second well shape, and a counterexample
def hump(u):
    return u**2 / 2 + 1.6 * np.exp(-u**2 / 2)      # A = 0.6


def sextic(u):
    return -u**2 / 2 - u**4 / 2 + u**6 / 6         # A = 1, V'/u not monotonic


H = np.linspace(0.1, 4, 60)
for V, J, expected in ((quartic(0.5, 1), 1, 1), (quartic(2, 1), 1, 2),
                       (hump, 0.9, 1), (hump, 0.4, 2)):
    Tc = critical_T(V, J)
    p = density(V, J, Tc)
    assert peaks(p) == expected
    M = [p @ U**(2 * n) for n in range(7)]
    assert all(M[n + 1] < (2 * n + 1) * M[1] * M[n] for n in range(1, 6))
    assert np.all(free_energy_rise(V, J, Tc, H) > 0)
    scan = [J * (density(V, J, t * Tc) @ U**2) / (t * Tc) for t in (0.5, 0.8, 1, 1.3, 2)]
    assert np.all(np.diff(scan) < 0)
onset = [ordered_mean(quartic(1, 1), 1, T_flat * (1 - d)) for d in (0.01, 0.0025)]
assert abs(onset[0] / onset[1] - 2) < 0.1          # square-root onset
for T in (0.02, 0.1, 1, 10):                       # a single well never orders
    assert density(quartic(-0.1, 1), 1, T) @ U**2 / T < 1
T_sextic = critical_T(sextic, 1.5)
sextic_peaks = peaks(density(sextic, 1.5, T_sextic))
assert np.all(free_energy_rise(sextic, 1.5, T_sextic, H) > 0)
assert sextic_peaks == 3

# ---- finite range: tree with q neighbours, each spring J/q, in reduced oxide units
well = quartic(4, 4)
Y = np.linspace(-3.2, 3.2, 121)
MID = 60


def tree_state(J, T, q):
    """Return instability number (1 at Tc) and the log of the one-site density."""
    kernel = np.exp(-J * (Y[:, None] - Y[None, :])**2 / (2 * q * T))
    lnmu = -J * Y**2 / (2 * q * T)
    for _ in range(80):
        a = np.exp(-well(Y) / T + (q - 1) * lnmu)
        a /= a.sum()
        mu = kernel @ a
        lnmu = np.log(mu / mu[MID])
        lnmu = (lnmu + lnmu[::-1]) / 2
    a = np.exp(-well(Y) / T + (q - 1) * lnmu)
    a /= a.sum()
    joint = a[:, None] * kernel * a[None, :]
    root = np.sqrt(joint.sum(axis=1))
    second = np.linalg.eigvalsh(joint / root[:, None] / root[None, :])[-2]
    return (q - 1) * second, -well(Y) / T + q * lnmu


def tree_T(J, q):
    T0 = critical_T(well, J)
    return brentq(lambda T: tree_state(J, T, q)[0] - 1, 0.6 * T0, 1.1 * T0, xtol=1e-8)


def tree_top_curvature(J, q):
    g = tree_state(J, tree_T(J, q), q)[1]
    return (32 * g[MID + 1] - 2 * g[MID + 2] - 30 * g[MID]) / (12 * (Y[1] - Y[0])**2)


tree_threshold = {q: brentq(lambda r: tree_top_curvature(4 * r, q), 1, 2, xtol=1e-6)
                  for q in (12, 48)}
shift_ratio = (tree_threshold[12] - 1) / (tree_threshold[48] - 1)
assert 3 < shift_ratio < 5.5                       # shift of order 1/q

# ---- oxide example
E0, u0 = 0.05, 0.03                                # eV, nm
mass = 32 * const.atomic_mass
strain, modulus, volume = 0.02, 200e9, 0.033e-27   # -, Pa, m^3
kB = const.k / const.e
A_real, b_real = 4 * E0 / u0**2, 4 * E0 / u0**4
kinetic = const.hbar**2 / (2 * mass * (u0 * 1e-9)**2) / (E0 * const.e)
soft_rate = np.sqrt(A_real * const.e * 1e18 / mass) / (2 * np.pi) / 1e12


def quantum_transition(J, T_classical):
    x = np.linspace(-3.75, 3.75, 301)
    dx = x[1] - x[0]
    d = np.subtract.outer(np.arange(301), np.arange(301))
    safe = np.where(d == 0, 1, d)
    K = np.where(d == 0, np.pi**2 / 3, 2 * (-1.0)**np.abs(d) / safe**2) * kinetic / dx**2
    E, vec = np.linalg.eigh(K + np.diag(well(x) + J * x**2 / 2))
    x2 = (vec.T @ (x[:, None] * vec))**2
    delta = E[None, :] - E[:, None]
    close = np.abs(delta) < 1e-8

    def occupation(T):
        p = np.exp(-(E - E[0]) / T)
        return p / p.sum()

    def excess(T):
        p = occupation(T)
        f = np.where(close, p[:, None] / T,
                     (p[:, None] - p[None, :]) / np.where(close, 1, delta))
        return J * np.sum(x2 * f) - 1
    T = brentq(excess, 0.8 * T_classical, 1.1 * T_classical)
    return T, peaks(vec**2 @ occupation(T))


print(f"Direct vs mixture density, N=32, max relative error: {mix_error:.1e}")
print(f"Error ratio N=10000 to N=40000: {gap[0]/gap[1]:.3f}")
print(f"Peaks at N=128 for A/J=0.6 and 1.2: {finite_peaks[0]} and {finite_peaks[1]}")
for z, ratio, Tz in table:
    print(f"z={z:4.1f}: A/J={ratio:.4f}, b kTc/J^2={Tz:.4f}")
print(f"Threshold A=J: b kTc/J^2={flat_coefficient:.5f}, kTc/E0={4*flat_coefficient:.4f}")
print(f"Order parameter ratio at 1% and 0.25% below Tc: {onset[0]/onset[1]:.3f}")
print(f"Sextic counterexample A=1, J=1.5: kTc={T_sextic:.4f}, peaks={sextic_peaks}")
for q in (12, 48):
    print(f"Tree threshold J/A, {q} neighbours: {tree_threshold[q]:.4f}")
print(f"Inputs: well depth {E0} eV, position {u0} nm, mass {mass/const.atomic_mass:.0f} u")
print(f"A = {A_real:.1f} eV/nm^2, b = {b_real:.4g} eV/nm^4")
print(f"Unstable-mode rate sqrt(A/M)/2pi: {soft_rate:.2f} THz")
relaxation = 0.5 * modulus * strain**2 * volume / const.e
print(f"Strain inputs: {strain*100:.0f} %, {modulus/1e9:.0f} GPa, {volume*1e27:.3f} nm^3")
print(f"Strain relaxation energy per site: {relaxation*1000:.2f} meV")

for name, J_real in (("Oxide", 650.0), ("Contrast", 100.0)):
    J = J_real * u0**2 / E0
    Tc = critical_T(well, J)
    z = brentq(lambda s: 1 - s * R(s) - 4 / J, -6, 30)
    assert abs(J**2 * R(z)**2 / 8 / Tc - 1) < 1e-7
    p = density(well, J, Tc)
    count = peaks(p)
    assert count == (2 if A_real > J_real else 1)
    top = abs(U[np.argmax(p)])
    assert abs(top - np.sqrt(max(0, 1 - J / 4))) < 0.006   # grid spacing
    M2, M4 = p @ U**2, p @ U**4
    c4 = Tc * (3 * M2**2 - M4) * (J / Tc)**4 / 24
    h_small = np.array([0.05])
    assert abs(free_energy_rise(well, J, Tc, h_small)[0] / h_small[0]**4 / c4 - 1) < 0.03
    Tq, q_count = quantum_transition(J, Tc)
    assert 0 < 1 - Tq / Tc < 0.05
    T_tree = tree_T(J, 12)
    tree_count = peaks(np.exp(tree_state(J, T_tree, 12)[1]))
    T_vector = critical_T(well, J, 3)
    to_K = E0 / kB
    print(f"{name}: J={J_real:.0f} eV/nm^2, A/J={A_real/J_real:.4f}, z={z:.4f}")
    print(f"  kTc={Tc*E0:.4f} eV, Tc={Tc*to_K:.0f} K, peaks={count}")
    print(f"  rms displacement at Tc: {np.sqrt(M2)*u0:.4f} nm")
    print(f"  peak position: {np.sqrt(max(0, 1-J/4))*u0:.4f} nm")
    print(f"  density at centre / at peak: {p[len(U)//2]/p.max():.4f}")
    print(f"  quantum Tc={Tq*to_K:.0f} K, shift={100*(Tq/Tc-1):.2f} %, peaks={q_count}")
    print(f"  12-neighbour tree Tc={T_tree*to_K:.0f} K, peaks={tree_count}")
    print(f"  isotropic three-axis Tc={T_vector*to_K:.0f} K")
    print(f"  quartic free-energy coefficient times u0^4: {c4*E0*1000:.2f} meV")
    if name == "Oxide":
        T_large = tree_T(J, 2000)
        assert abs(T_large / Tc - 1) < 2e-3
        print(f"  2000-neighbour tree Tc / infinite-range Tc: {T_large/Tc:.5f}")
        use = ordered_mean(well, J, 400 * kB / E0)
        print(f"  mean displacement at 400 K: {use*u0:.4f} nm")

print("tests ok")
```

It prints:

```
Direct vs mixture density, N=32, max relative error: 2.1e-14
Error ratio N=10000 to N=40000: 1.993
Peaks at N=128 for A/J=0.6 and 1.2: 1 and 2
z= 2.0: A/J=0.2103, b kTc/J^2=0.0779
z= 1.0: A/J=0.4208, b kTc/J^2=0.1677
z= 0.0: A/J=1.0000, b kTc/J^2=0.4569
z=-1.0: A/J=2.7869, b kTc/J^2=1.5966
z=-2.0: A/J=7.8171, b kTc/J^2=5.8091
Threshold A=J: b kTc/J^2=0.45695, kTc/E0=1.8278
Order parameter ratio at 1% and 0.25% below Tc: 1.997
Sextic counterexample A=1, J=1.5: kTc=1.6873, peaks=3
Tree threshold J/A, 12 neighbours: 1.1003
Tree threshold J/A, 48 neighbours: 1.0217
Inputs: well depth 0.05 eV, position 0.03 nm, mass 32 u
A = 222.2 eV/nm^2, b = 2.469e+05 eV/nm^4
Unstable-mode rate sqrt(A/M)/2pi: 4.12 THz
Strain inputs: 2 %, 200 GPa, 0.033 nm^3
Strain relaxation energy per site: 8.24 meV
Oxide: J=650 eV/nm^2, A/J=0.3419, z=1.2764
  kTc=0.2274 eV, Tc=2639 K, peaks=1
  rms displacement at Tc: 0.0187 nm
  peak position: 0.0000 nm
  density at centre / at peak: 1.0000
  quantum Tc=2635 K, shift=-0.18 %, peaks=1
  12-neighbour tree Tc=2429 K, peaks=1
  isotropic three-axis Tc=1494 K
  quartic free-energy coefficient times u0^4: 26.82 meV
  2000-neighbour tree Tc / infinite-range Tc: 0.99956
  mean displacement at 400 K: 0.0283 nm
Contrast: J=100 eV/nm^2, A/J=2.2222, z=-0.7873
  kTc=0.0488 eV, Tc=566 K, peaks=2
  rms displacement at Tc: 0.0221 nm
  peak position: 0.0222 nm
  density at centre / at peak: 0.7335
  quantum Tc=561 K, shift=-0.92 %, peaks=2
  12-neighbour tree Tc=528 K, peaks=2
  isotropic three-axis Tc=280 K
  quartic free-energy coefficient times u0^4: 7.99 meV
tests ok
```
